# When Large Level Spacings Suppress One-Phonon Relaxation in Quantum Dots: a numerical check

```python
"""One-acoustic-phonon relaxation between the two lowest levels of a quantum dot.

Result under test: the squared overlap of Gaussian orbitals is
  |M|^2 = (qx*l)^2/2 * exp(-(qx^2+qy^2)*l^2/2 - qz^2*h^2/2),  q = gap/(hbar*c).
Through deformation coupling, an isotropic parabolic dot (h = l,
l^2 = hbar^2/(m*gap)) then relaxes at a rate proportional to
gap^4*exp(-gap/(2*m*c^2)); a flat dot (h << l) with q*l >> 1 at a rate roughly
proportional to gap^2*exp(-q^2*h^2/2), so its thickness sets the cutoff.
Symbols: l lateral length, h vertical length, c sound speed, m effective mass,
D deformation potential, rho mass density. SI units are used internally.
Material parameters are rough typical values for electrons in GaAs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import minimize_scalar
from scipy.special import dawsn

hbar, e, kB = const.hbar, const.e, const.k
meV, nm = 1e-3 * e, 1e-9
mass = 0.067 * const.m_e
c_long, c_trans = 5000.0, 3000.0
rho = 5300.0
D = 7.0 * e
piezo_field = 1.4e9          # V/m
h = 3.0 * nm
gap = 1.0 * meV
temperature = 4.0            # K
lattice = 0.565 * nm
band_gap = 1.5 * e

# Directions on the unit sphere: Gauss-Legendre in cos(theta), uniform in phi
mu, w_mu = np.polynomial.legendre.leggauss(400)
n_phi = 24
phi = 2 * np.pi * np.arange(n_phi) / n_phi
sin_theta = np.sqrt(1 - mu**2)[:, None]
nx, ny = sin_theta * np.cos(phi), sin_theta * np.sin(phi)
nz = mu[:, None] * np.ones(n_phi)
solid_angle = w_mu[:, None] * (2 * np.pi / n_phi) * np.ones(n_phi)


def lateral_length(energy):
    return hbar / np.sqrt(mass * energy)


def gaussian_vertical(length):
    return lambda qz: np.exp(-(qz * length)**2 / 2)


def wall_amplitude(qz, width):
    u = qz * width / 2
    return np.sinc(u / np.pi) / (1 - (u / np.pi)**2)


def emission_rate(energy, lateral, vertical, speed, strength):
    """Golden-rule rate; strength(q) is the squared coupling in (J/m)^2."""
    q = energy / (hbar * speed)
    overlap2 = ((q * nx * lateral)**2 / 2
                * np.exp(-(q * lateral)**2 * (nx**2 + ny**2) / 2)
                * vertical(q * nz))
    total = np.sum(solid_angle * strength(q) * overlap2)
    return q * total / (8 * np.pi**2 * rho * hbar * speed**2)


def deformation(q):
    return (D * q)**2


piezo_long_shape = 36 * (nx * ny * nz)**2
piezo_trans_shape = 4 * ((nx * ny)**2 + (ny * nz)**2 + (nz * nx)**2) - piezo_long_shape


def flat_rate(energy):
    return emission_rate(energy, lateral_length(energy), gaussian_vertical(h),
                         c_long, deformation)


def isotropic_rate(energy):
    size = lateral_length(energy)
    return emission_rate(energy, size, gaussian_vertical(size), c_long, deformation)


def piezo_rate(energy):
    size = lateral_length(energy)
    scale = (e * piezo_field)**2
    return (emission_rate(energy, size, gaussian_vertical(h), c_long,
                          lambda q: scale * piezo_long_shape)
            + emission_rate(energy, size, gaussian_vertical(h), c_trans,
                            lambda q: scale * piezo_trans_shape))


# Hard-wall separation that gives the same rms thickness as the Gaussian
wall_width = (h / np.sqrt(2)) / np.sqrt(1 / 12 - 1 / (2 * np.pi**2))


def wall_rate(energy):
    return emission_rate(energy, lateral_length(energy),
                         lambda qz: wall_amplitude(qz, wall_width)**2,
                         c_long, deformation)


# TEST: orbitals from diagonalization of the oscillator in real units
size = lateral_length(gap)
x = np.linspace(-7 * size, 7 * size, 1401)
dx = x[1] - x[0]
kinetic = hbar**2 / (2 * mass * dx**2)
diagonal = (2 * kinetic + 0.5 * mass * (gap / hbar)**2 * x**2) / meV
levels, states = eigh_tridiagonal(diagonal, -kinetic / meV * np.ones(len(x) - 1),
                                  select='i', select_range=(0, 1))
assert abs((levels[1] - levels[0]) * meV / gap - 1) < 1e-3
for ql in (0.5, 2.0, 4.0):
    wave = np.exp(1j * ql * x / size)
    transition = abs(np.sum(states[:, 0] * wave * states[:, 1]))
    ground = abs(np.sum(states[:, 0]**2 * wave))
    assert abs(transition / (ql / np.sqrt(2) * np.exp(-ql**2 / 4)) - 1) < 2e-3
    assert abs(ground**2 / np.exp(-ql**2 / 2) - 1) < 2e-3
    # Same overlap as two shifted momentum amplitudes (momentum in hbar/l)
    shifted = quad(lambda k: np.sqrt(2 / np.pi) * (k - ql)
                   * np.exp(-k**2 / 2 - (k - ql)**2 / 2), -12, 12 + ql)[0]
    assert abs(abs(shifted) / transition - 1) < 2e-3

# TEST: golden-rule prefactor from an explicit sum over modes of a finite box
test_gap = 0.1 * meV
test_size = lateral_length(test_gap)
q_test = test_gap / (hbar * c_long)
step = 1.3 * q_test / 40
axis = step * np.arange(-40, 41)
gx, gy, gz = np.meshgrid(axis, axis, axis, indexing='ij')
g = np.sqrt(gx**2 + gy**2 + gz**2)
volume = (2 * np.pi / step)**3
width = 0.05 * test_gap
delta = (np.exp(-(test_gap - hbar * c_long * g)**2 / (2 * width**2))
         / (width * np.sqrt(2 * np.pi)))
mode_sum = 2 * np.pi / hbar * np.sum(
    D**2 * hbar * g / (2 * rho * c_long * volume) * (gx * test_size)**2 / 2
    * np.exp(-(gx**2 + gy**2) * test_size**2 / 2 - (gz * h)**2 / 2) * delta)
# The tolerance covers the finite width of the broadened energy delta function
assert abs(mode_sum / flat_rate(test_gap) - 1) < 0.03


# TEST: closed rates against angular quadrature
def isotropic_closed(energy):
    q, s = energy / (hbar * c_long), lateral_length(energy)
    return (D**2 * q**5 * s**2 / (12 * np.pi * rho * hbar * c_long**2)
            * np.exp(-(q * s)**2 / 2))


def flat_closed(energy):
    q, s = energy / (hbar * c_long), lateral_length(energy)
    r = q * np.sqrt((s**2 - h**2) / 2)
    shape = ((1 + 2 * r**2) * dawsn(r) - r) / r**3
    angular = np.pi * (q * s)**2 / 2 * np.exp(-(q * h)**2 / 2) * shape
    return D**2 * q**3 * angular / (8 * np.pi**2 * rho * hbar * c_long**2)


def flat_simple(energy):
    q, s = energy / (hbar * c_long), lateral_length(energy)
    return (D**2 * q / (4 * np.pi * rho * hbar * c_long**2 * s**2)
            * np.exp(-(q * h)**2 / 2))


for energy in np.array([0.1, 1.0, 5.0]) * meV:
    assert abs(isotropic_rate(energy) / isotropic_closed(energy) - 1) < 1e-8
    assert abs(flat_rate(energy) / flat_closed(energy) - 1) < 1e-6
# The simple law drops terms of relative order 1/(ql)^2 and (h/l)^2
assert abs(flat_simple(gap) / flat_rate(gap) - 1) < 0.06


# TEST: positions of the two maxima
def peak_energy(rate, low, high):
    found = minimize_scalar(lambda t: -np.log(rate(np.exp(t) * meV)),
                            bounds=(np.log(low), np.log(high)), method='bounded')
    return np.exp(found.x) * meV


mc2 = mass * c_long**2
iso_peak = peak_energy(isotropic_rate, 0.01, 0.5)
flat_peak = peak_energy(flat_rate, 0.3, 5.0)
assert abs(iso_peak / (8 * mc2) - 1) < 1e-3
assert abs(flat_peak * h / (hbar * c_long) / np.sqrt(2) - 1) < 0.03

# TEST: hard-wall form factor from the density of the lowest well state
for qw in (3.0, 15.0, 41.0):
    direct = quad(lambda s: 2 * np.cos(np.pi * s)**2 * np.cos(qw * s),
                  -0.5, 0.5, epsabs=1e-12, limit=200)[0]
    assert abs(direct - wall_amplitude(qw, 1.0)) < 1e-9

# Two-phonon order-of-magnitude estimate for the isotropic dot
q = gap / (hbar * c_long)
q_half = q / 2
virtual_energy = (hbar * q_half)**2 / (2 * mass)
coupling2 = D**2 * hbar * q_half / (2 * rho * c_long)
density_overlap = 0.5 / ((2 * np.pi)**1.5 * size**3)
phase_space = 4 * np.pi * q_half**2 / (8 * np.pi**3 * 2 * hbar * c_long)
two_phonon = (2 * np.pi / hbar * 0.5 * 4 * coupling2**2 / virtual_energy**2
              * phase_space * density_overlap)

# TEST: explicit second-order sum over virtual oscillator states, in units of gap
n_states = 200
ladder = np.diag(np.sqrt(np.arange(1, n_states) / 2), 1)
position = ladder + ladder.T
total_q = 0.5
kick_a = q_half * size + total_q / 2
kick_b = -q_half * size + total_q / 2
op_a, op_b = expm(1j * kick_a * position), expm(1j * kick_b * position)
denominator = 1.0 - np.arange(n_states) - 0.5
amplitude = np.sum((op_b[0] * op_a[:, 1] + op_a[0] * op_b[:, 1]) / denominator)
estimate = (2 * total_q / np.sqrt(2) * np.exp(-total_q**2 / 4)
            / (virtual_energy / gap))
virtual_ratio = abs(amplitude) / estimate
# An order-of-magnitude estimate: the virtual energies are spread around one value
assert 0.4 < virtual_ratio < 2.5

# TEST: phase space with total momentum 1/l, from volume inside fixed q1 + q2
def pair_volume(q_sum, q_total):
    radius = (q_sum**2 - q_total**2) / (2 * (q_sum - q_total * mu))
    return 2 * np.pi / 3 * np.sum(w_mu * radius**3)


dq = 1e-4 * q
slope = (pair_volume(q + dq, 1 / size) - pair_volume(q - dq, 1 / size)) / (2 * dq)
assert abs(slope / (8 * np.pi**3 * hbar * c_long) / phase_space - 1) < 0.03

# TEST: overlap of the two densities, separated into x and the two other axes
along_x = quad(lambda s: 2 * s**2 * np.exp(-2 * s**2) / np.pi, -8, 8)[0]
other = quad(lambda s: np.exp(-2 * s**2) / np.pi, -8, 8)[0]
assert abs(along_x * other**2 / size**3 / density_overlap - 1) < 1e-8

# Worked example
rate = flat_rate(gap)
occupation = 1 / np.expm1(gap / (kB * temperature))
q_max = 10 * meV / (hbar * c_long)
chain_phase = q_max * lattice / 4
dispersion_drop = 1 - np.sin(chain_phase) / chain_phase
vertical_zero_point = hbar**2 / (2 * mass * h**2)

print("INPUTS (rough typical GaAs values)")
print(f"effective mass = {mass/const.m_e:.3f} electron masses")
print(f"sound speeds: longitudinal {c_long:.0f} m/s, transverse {c_trans:.0f} m/s")
print(f"density = {rho:.0f} kg/m^3; deformation potential = {D/e:.1f} eV")
print(f"piezoelectric field constant = {piezo_field/1e9:.1f} V/nm")
print(f"vertical length h = {h/nm:.1f} nm; level spacing = {gap/meV:.1f} meV")
print(f"lattice constant = {lattice/nm:.3f} nm; band gap = {band_gap/e:.1f} eV")
print("EXAMPLE AT THE CHOSEN SPACING")
print(f"m c^2 = {mc2/e*1e6:.2f} micro-eV")
print(f"lateral length l = {size/nm:.2f} nm")
print(f"phonon wavevector q = {q*nm:.4f} 1/nm")
print(f"phonon wavelength = {2*np.pi/q/nm:.2f} nm")
print(f"q l = {q*size:.2f}; q h = {q*h:.3f} (dimensionless)")
print(f"isotropic exponent q^2 l^2/2 = {(q*size)**2/2:.2f}")
print(f"isotropic factor exp(-q^2 l^2/2) = {np.exp(-(q*size)**2/2):.2e}")
print(f"flat-dot exponent q^2 h^2/2 = {(q*h)**2/2:.3f}")
print(f"flat-dot factor exp(-q^2 h^2/2) = {np.exp(-(q*h)**2/2):.3f}")
print(f"isotropic one-phonon rate = {isotropic_rate(gap):.2e} 1/s")
print(f"flat-dot rate, full angular integral = {rate:.3e} 1/s")
print(f"flat-dot rate, simple law = {flat_simple(gap):.3e} 1/s")
print(f"flat-dot lifetime = {1e9/rate:.3f} ns")
print(f"heat power while excited = {gap*rate*1e15:.1f} fW")
print("MAXIMA OF THE DEFORMATION RATE")
print(f"isotropic dot: spacing = {iso_peak/meV*1000:.1f} micro-eV")
print(f"isotropic dot: peak rate = {isotropic_rate(iso_peak):.2e} 1/s")
print(f"flat dot: spacing = {flat_peak/meV:.3f} meV")
print(f"flat dot: peak rate = {flat_rate(flat_peak):.3e} 1/s")
print(f"flat dot: q h at peak = {flat_peak*h/(hbar*c_long):.3f}")
print("SWEEP: spacing meV, l nm, q h; then rates in 1/s:")
print("flat deformation, isotropic deformation, flat piezo, flat hard-wall")
for value in (0.1, 0.3, 1.0, 2.0, 5.0, 10.0):
    energy = value * meV
    print(f"{value:5.1f} {lateral_length(energy)/nm:7.2f} "
          f"{energy*h/(hbar*c_long):6.3f} {flat_rate(energy):.2e} "
          f"{isotropic_rate(energy):.2e} {piezo_rate(energy):.2e} "
          f"{wall_rate(energy):.2e}")
print("NEGLECTED EFFECTS")
print(f"hard-wall separation, same rms thickness = {wall_width/nm:.2f} nm")
print(f"piezo/deformation rate at 1 meV = {100*piezo_rate(gap)/rate:.2f} %")
print(f"thermal phonon number at {temperature:.0f} K, 1 meV = {occupation:.4f}")
print(f"chain-model frequency drop at q for 10 meV = {100*dispersion_drop:.2f} %")
print(f"vertical zero-point energy = {vertical_zero_point/meV:.1f} meV")
print(f"its share of the band gap = {100*vertical_zero_point/band_gap:.1f} %")
print(f"level broadening hbar*rate/spacing = {hbar*rate/gap:.2e}")
print(f"two-phonon virtual energy = {virtual_energy/meV:.2f} meV")
print(f"virtual-state sum / simple amplitude = {virtual_ratio:.2f}")
print(f"isotropic two-phonon deformation rate, order only = {two_phonon:.0e} 1/s")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (rough typical GaAs values)
effective mass = 0.067 electron masses
sound speeds: longitudinal 5000 m/s, transverse 3000 m/s
density = 5300 kg/m^3; deformation potential = 7.0 eV
piezoelectric field constant = 1.4 V/nm
vertical length h = 3.0 nm; level spacing = 1.0 meV
lattice constant = 0.565 nm; band gap = 1.5 eV
EXAMPLE AT THE CHOSEN SPACING
m c^2 = 9.52 micro-eV
lateral length l = 33.72 nm
phonon wavevector q = 0.3039 1/nm
phonon wavelength = 20.68 nm
q l = 10.25; q h = 0.912 (dimensionless)
isotropic exponent q^2 l^2/2 = 52.50
isotropic factor exp(-q^2 l^2/2) = 1.58e-23
flat-dot exponent q^2 h^2/2 = 0.415
flat-dot factor exp(-q^2 h^2/2) = 0.660
isotropic one-phonon rate = 1.11e-10 1/s
flat-dot rate, full angular integral = 1.309e+09 1/s
flat-dot rate, simple law = 1.263e+09 1/s
flat-dot lifetime = 0.764 ns
heat power while excited = 209.8 fW
MAXIMA OF THE DEFORMATION RATE
isotropic dot: spacing = 76.2 micro-eV
isotropic dot: peak rate = 4.34e+06 1/s
flat dot: spacing = 1.556 meV
flat dot: peak rate = 1.759e+09 1/s
flat dot: q h at peak = 1.418
SWEEP: spacing meV, l nm, q h; then rates in 1/s:
flat deformation, isotropic deformation, flat piezo, flat hard-wall
  0.1  106.64  0.091 2.57e+07 3.69e+06 9.19e+08 2.57e+07
  0.3   61.57  0.273 1.79e+08 8.23e+03 2.82e+08 1.79e+08
  1.0   33.72  0.912 1.31e+09 1.11e-10 2.90e+07 1.30e+09
  2.0   23.85  1.823 1.51e+09 2.81e-32 7.90e+05 1.29e+09
  5.0   15.08  4.558 1.61e+06 4.33e-99 1.17e+01 3.35e+06
 10.0   10.66  9.116 2.05e-07 6.82e-212 1.02e-13 4.73e+05
NEGLECTED EFFECTS
hard-wall separation, same rms thickness = 11.74 nm
piezo/deformation rate at 1 meV = 2.22 %
thermal phonon number at 4 K, 1 meV = 0.0582
chain-model frequency drop at q for 10 meV = 3.04 %
vertical zero-point energy = 63.2 meV
its share of the band gap = 4.2 %
level broadening hbar*rate/spacing = 8.62e-04
two-phonon virtual energy = 13.13 meV
virtual-state sum / simple amplitude = 1.10
isotropic two-phonon deformation rate, order only = 4e+03 1/s
ALL CHECKS PASSED
```
